# Piezoelectric Acoustic-Phonon Scattering and the T^(−1/2) Mobility Law: test program

```python
"""
Result under test: unscreened piezoelectric scattering by equipartitioned
acoustic phonons gives nondegenerate carriers in a 3D parabolic band
    mobility = 4 sqrt(2) eps_r / (3 sqrt(pi) K2 mass^(3/2) sqrt(T)),
that is, mobility proportional to T^(-1/2).
Atomic units inside: hbar = e = m_e = 1, permittivity = eps_r/(4 pi),
T is an energy, K2 = e_pz^2/(permittivity * stiffness) is dimensionless.
k: carrier wave number, q: phonon wave number, M2(q): squared matrix element
times volume, absorption and emission added.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

# ---------- units ----------
hartree = sc.physical_constants["Hartree energy"][0]
bohr = sc.physical_constants["atomic unit of length"][0]
KELVIN = sc.k / hartree
EV = sc.e / hartree
GPA = 1e9 * bohr**3 / hartree
UC_CM2 = 1e-2 * bohr**2 / sc.e
PER_CM3 = (100 * bohr)**3
KG_M3 = bohr**3 / sc.m_e
MOB = sc.e * bohr**2 / sc.hbar * 1e4          # cm2/Vs per atomic unit
TIME_PS = sc.hbar / hartree * 1e12
SPEED = bohr * hartree / sc.hbar              # m/s per atomic unit

# ---------- rough typical parameters, very pure n-type GaAs ----------
mass, eps_r, eps_inf = 0.067, 12.9, 10.9
e14_uc, cL_gpa, cT_gpa, rho_si = 16.0, 140.0, 49.0, 5300.0
defpot_ev, lo_ev, gap_ev = 7.0, 0.036, 1.5
density_cm3, impurity_cm3, T_main = 1e13, 1e13, 40.0
e14, cL, cT = e14_uc * UC_CM2, cL_gpa * GPA, cT_gpa * GPA
rho, perm = rho_si * KG_M3, eps_r / (4 * np.pi)
density, impurities = density_cm3 * PER_CM3, impurity_cm3 * PER_CM3
vL, vT = np.sqrt(cL / rho), np.sqrt(cT / rho)


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


# ---------- potential of a strain wave from Poisson's equation ----------
npts = 400
h = 1.0 / (npts + 1)
xg = h * np.arange(1, npts + 1)
lap = (np.diag(-2 * np.ones(npts)) + np.diag(np.ones(npts - 1), 1)
       + np.diag(np.ones(npts - 1), -1)) / h**2
e_test, perm_test = 0.7, 2.3
for waves in (2, 6):
    u = np.sin(np.pi * waves * xg)
    polarization_slope = -e_test * (np.pi * waves)**2 * u
    phi = np.linalg.solve(lap, polarization_slope / perm_test)
    assert np.max(np.abs(phi - e_test * u / perm_test)) < 1e-3

# ---------- thermal amplitude from oscillator matrices ----------
levels, w_osc, T_osc = 500, 0.1, 1.0
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
u_op = (lower + lower.T) / np.sqrt(2 * w_osc)
pop = np.exp(-w_osc * np.arange(levels) / T_osc)
u2 = np.sum(pop * np.diag(u_op @ u_op)) / pop.sum()
assert abs(u2 / (T_osc / w_osc**2) - 1) < 1e-3   # remainder is (w/T)^2/12

# ---------- zincblende coupling and its spherical averages ----------
tensor = np.zeros((3, 3, 3))
for i in range(3):
    for j in range(3):
        for l in range(3):
            if len({i, j, l}) == 3:
                tensor[i, j, l] = 1.0
cz, wz = gauss(-1, 1, 12)
az = 2 * np.pi * np.arange(24) / 24
C, A = np.meshgrid(cz, az, indexing="ij")
S = np.sqrt(1 - C**2)
qhat = np.stack([S * np.cos(A), S * np.sin(A), C], -1).reshape(-1, 3)
wq = (np.repeat(wz, 24) / 48)
vec = np.einsum("ni,nj,ijl->nl", qhat, qhat, tensor)
gL2 = np.sum(vec * qhat, axis=1)**2
gT2 = np.sum(vec**2, axis=1) - gL2
avgL, avgT = wq @ gL2, wq @ gT2
assert abs(avgL - 12 / 35) < 1e-12 and abs(avgT - 16 / 35) < 1e-12
K2 = e14**2 / perm * (12 / (35 * cL) + 16 / (35 * cT))

# ---------- direction-dependent kernel: angular Boltzmann problem ----------
strength = gL2 / cL + gT2 / cT


def angular_basis(n):
    x, y, z = n[..., 0], n[..., 1], n[..., 2]
    return np.stack([x, x**3, x**5, x * y**2 * z**2])


t1 = np.cross(qhat, np.array([0.31, 0.52, 0.79]))
t1 /= np.linalg.norm(t1, axis=1)[:, None]
t2 = np.cross(qhat, t1)
ca, wa = gauss(0, 1, 12)                      # cosine between k and q
ph = 2 * np.pi * np.arange(16) / 16
sa = np.sqrt(1 - ca**2)
ring = (np.cos(ph)[None, :, None] * t1[:, None, :]
        + np.sin(ph)[None, :, None] * t2[:, None, :])
kin = (ca[None, :, None, None] * qhat[:, None, None, :]
       + sa[None, :, None, None] * ring[:, None, :, :])
kout = kin - 2 * ca[None, :, None, None] * qhat[:, None, None, :]
jump = angular_basis(kin) - angular_basis(kout)
base_w = wq[:, None, None] * (wa / ca)[None, :, None] / 16 * np.ones(16)
coll = np.einsum("anij,bnij,nij->ab", jump, jump,
                 base_w * strength[:, None, None])
coll_iso = np.einsum("nij,nij,nij->", jump[0], jump[0], base_w)
mean_strength = wq @ strength
assert abs(coll[0, 0] / coll_iso / mean_strength - 1) < 1e-10
source = angular_basis(qhat) @ (wq * qhat[:, 0])
aniso_gain = source @ np.linalg.solve(coll, source) * coll[0, 0] / source[0]**2
assert aniso_gain >= 1 - 1e-10

# ---------- golden-rule rates by quadrature over the final direction ----------
s_n, s_w = gauss(0, 1, 240)                   # s = sin(theta/2), q = 2 k s


def elastic_rate(k, M2, momentum=True):
    k = np.atleast_1d(k)[:, None]
    weight = 2 * s_n**2 if momentum else 1.0
    return (mass * k[:, 0] / (2 * np.pi)
            * np.sum(s_w * 4 * s_n * weight * M2(2 * k * s_n), axis=1))


def mobility(T, elements):
    y, w = gauss(0, 7, 120)
    k = y * np.sqrt(2 * mass * T)
    rate = sum(elastic_rate(k, M2) for M2 in elements)
    f0 = np.exp(-y**2)
    top = np.sum(w * k**2 * (k / mass)**2 / 3 * f0 / (T * rate))
    return top / np.sum(w * k**2 * f0)


def kappa2(T):
    return density / (perm * T)


def piezo(T):
    return lambda q: K2 * T / (perm * q**2)


def piezo_screened(T):
    return lambda q: K2 * T / perm * q**2 / (q**2 + kappa2(T))**2


def deformation(T):
    return lambda q: (defpot_ev * EV)**2 * T / cL + 0 * q


def impurity(T):
    return lambda q: impurities / (perm * (q**2 + kappa2(T)))**2


def slope(T, makers):
    d = 0.01
    up = mobility(T * np.exp(d), [f(T * np.exp(d)) for f in makers])
    dn = mobility(T * np.exp(-d), [f(T * np.exp(-d)) for f in makers])
    return np.log(up / dn) / (2 * d)


def piezo_formula(T):
    return 4 * np.sqrt(2) * eps_r / (3 * np.sqrt(np.pi) * K2
                                     * mass**1.5 * np.sqrt(T))


T0 = T_main * KELVIN
kT = np.sqrt(2 * mass * T0)                   # wave number at energy T
rate_formula = mass * K2 * T0 / (2 * np.pi * perm * kT)

# Full 3D final-state integral, narrow Gaussian for energy conservation,
# field direction oblique to k: tests density of states and vector solution.
width = 0.005 * T0
ef, wf = gauss(T0 - 8 * width, T0 + 8 * width, 200)
kf = np.sqrt(2 * mass * ef)[:, None, None]
cos_t = (1 - 2 * s_n**2)[None, :, None]
sin_t = np.sqrt(1 - cos_t**2)
az8 = (2 * np.pi * np.arange(8) / 8)[None, None, :]
tilt = 0.6
kz = kT * np.cos(tilt)
kfz = kf * (cos_t * np.cos(tilt) + sin_t * np.sin(tilt) * np.cos(az8))
q2 = kT**2 + kf**2 - 2 * kT * kf * cos_t
line = np.exp(-0.5 * ((ef - T0) / width)**2) / (width * np.sqrt(2 * np.pi))
measure = ((wf * line)[:, None, None] * mass * kf
           * (s_w * 4 * s_n)[None, :, None] * 2 * np.pi / 8)
rate_3d = (2 * np.pi / (2 * np.pi)**3
           * np.sum(measure * K2 * T0 / (perm * q2) * (1 - kfz / kz)))
assert abs(rate_3d / rate_formula - 1) < 2e-3   # finite line width
assert abs(elastic_rate(kT, piezo(T0))[0] / rate_formula - 1) < 1e-10

# Total rate diverges logarithmically as the smallest angle goes to zero.
out_ratio = []
for cut in (1e-2, 1e-4, 1e-6):
    val = quad(lambda c: piezo(T0)(kT * np.sqrt(2 * (1 - c))), -1, 1 - cut,
               limit=400, epsabs=0, epsrel=1e-9)[0]
    out_ratio.append(mass * kT / (2 * np.pi) * val / rate_formula)
    assert abs(out_ratio[-1] / (0.5 * np.log(2 / cut)) - 1) < 1e-6

# Mobility and exponent.
for t in (20, 40, 80):
    assert abs(mobility(t * KELVIN, [piezo(t * KELVIN)])
               / piezo_formula(t * KELVIN) - 1) < 1e-8
slope_pz, slope_dp = slope(T0, [piezo]), slope(T0, [deformation])
assert abs(slope_pz + 0.5) < 1e-6 and abs(slope_dp + 1.5) < 1e-6


# ---------- true phonon energies: momentum loss of a drifting Maxwellian ----
def inelastic_ratio(T, v):
    q, w = gauss(0, 7 * np.sqrt(8 * mass * T), 300)
    phonons = 1 / np.expm1(v * q / T)
    true = phonons * np.exp(-(mass * v - q / 2)**2 / (2 * mass * T))
    equi = T / (v * q) * np.exp(-(q / 2)**2 / (2 * mass * T))
    return np.sum(w * q**2 * true) / np.sum(w * q**2 * equi)


loss_main = 1 - inelastic_ratio(T0, vL)
loss_cold = 1 - inelastic_ratio(KELVIN, vL)
assert abs(loss_main / (5 / 6 * mass * vL**2 / T0) - 1) < 0.02
assert loss_cold > 10 * loss_main


# ---------- polar optical absorption, every event a full loss ----------
def optical_share(T):
    k = np.sqrt(2 * mass * T)
    w0 = lo_ev * EV
    kfin = np.sqrt(k**2 + 2 * mass * w0)
    c, w = gauss(-1, 1, 60)
    m2 = (2 * np.pi * w0 * (1 / eps_inf - 1 / eps_r)
          / (k**2 + kfin**2 - 2 * k * kfin * c))
    rate = mass * kfin / (2 * np.pi) * np.sum(w * m2) / np.expm1(w0 / T)
    return rate / elastic_rate(k, piezo(T))[0]


mu_pz = piezo_formula(T0)
mu_scr = mobility(T0, [piezo_screened(T0)])
mu_dp = mobility(T0, [deformation(T0)])
mu_imp = mobility(T0, [impurity(T0)])
assert mu_pz < mu_dp and mu_pz < mu_imp
assert 0 < mu_scr / mu_pz - 1 < 0.05
Nc = 2 * (mass * T0 / (2 * np.pi))**1.5
all_three = [piezo_screened, deformation, impurity]

# ---------- printed numbers ----------
print("INPUTS (rough typical values, very pure n-type GaAs)")
print(f"effective mass = {mass} m_e")
print(f"static, high-frequency permittivity = {eps_r}, {eps_inf}")
print(f"piezoelectric constant e14 = {e14_uc:.1f} uC/cm2")
print(f"stiffness longitudinal, transverse = {cL_gpa:.0f}, {cT_gpa:.0f} GPa")
print(f"mass density = {rho_si/1000:.1f} g/cm3")
print(f"deformation potential = {defpot_ev:.1f} eV")
print(f"optical phonon energy, gap = {lo_ev:.3f}, {gap_ev:.1f} eV")
print(f"carrier density = {density_cm3:.1e} cm^-3")
print(f"ionized impurity density = {impurity_cm3:.1e} cm^-3")
print("PIEZOELECTRIC SCATTERING ALONE")
print(f"sound speeds L, T = {vL*SPEED:.0f}, {vT*SPEED:.0f} m/s")
print(f"spherical averages L, T = {avgL:.5f}, {avgT:.5f} e14^2")
print(f"coupling K2 = {K2:.3e}")
print(f"kT at {T_main:.0f} K = {T0/EV:.5f} eV")
print(f"wave number at E=kT = {kT/(bohr*1e9):.4f} nm^-1")
print(f"relaxation time at E=kT = {TIME_PS/rate_formula:.2f} ps")
print(f"3D golden rule / formula for rate = {rate_3d/rate_formula:.5f}")
print(f"thermal average factor = {mu_pz*mass*rate_formula:.4f}")
for cut, r in zip((1e-2, 1e-4, 1e-6), out_ratio):
    print(f"total/momentum rate, cut 1-cos={cut:.0e}: {r:.3f}")
for t in (20, 40, 80):
    print(f"piezo mobility at {t} K = {piezo_formula(t*KELVIN)*MOB:.3e} cm2/Vs")
print(f"exponent piezo = {slope_pz:.4f}")
print(f"exponent deformation potential = {slope_dp:.4f}")
print(f"NEGLECTED EFFECTS AT {T_main:.0f} K UNLESS STATED")
print(f"screening length = {bohr*1e9/np.sqrt(kappa2(T0)):.0f} nm")
print(f"mobility rise by screening = {100*(mu_scr/mu_pz-1):.3f} %")
print(f"mobility rise by anisotropic coupling = {100*(aniso_gain-1):.2f} %")
print(f"deformation-potential mobility = {mu_dp*MOB:.3e} cm2/Vs")
print(f"ionized-impurity mobility = {mu_imp*MOB:.3e} cm2/Vs")
for t in (20, 40, 80):
    tt = t * KELVIN
    m_all = mobility(tt, [f(tt) for f in all_three])
    print(f"combined (no optical) {t} K = {m_all*MOB:.3e} cm2/Vs, "
          f"exponent {slope(tt, all_three):.3f}")
for t in (20, 40, 80):
    print(f"optical absorption/piezo rate at E=kT, {t} K = "
          f"{optical_share(t*KELVIN):.2e}")
print(f"rms phonon energy/kT = {vL*np.sqrt(8*mass*T0)/T0:.3f}")
print(f"momentum-loss drop, true phonon energies = {100*loss_main:.3f} %")
print(f"same at 1 K = {100*loss_cold:.2f} %")
print(f"density / band effective density = {density/Nc:.2e}")
print(f"mass rise at E=3kT, nonparabolic = {100*6*T0/(gap_ev*EV):.2f} %")
field = vT * SPEED * 100 / (mu_pz * MOB)
print(f"field where drift = transverse sound speed = {field:.3f} V/cm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (rough typical values, very pure n-type GaAs)
effective mass = 0.067 m_e
static, high-frequency permittivity = 12.9, 10.9
piezoelectric constant e14 = 16.0 uC/cm2
stiffness longitudinal, transverse = 140, 49 GPa
mass density = 5.3 g/cm3
deformation potential = 7.0 eV
optical phonon energy, gap = 0.036, 1.5 eV
carrier density = 1.0e+13 cm^-3
ionized impurity density = 1.0e+13 cm^-3
PIEZOELECTRIC SCATTERING ALONE
sound speeds L, T = 5140, 3041 m/s
spherical averages L, T = 0.34286, 0.45714 e14^2
coupling K2 = 2.640e-03
kT at 40 K = 0.00345 eV
wave number at E=kT = 0.0779 nm^-1
relaxation time at E=kT = 28.69 ps
3D golden rule / formula for rate = 0.99999
thermal average factor = 1.5045
total/momentum rate, cut 1-cos=1e-02: 2.649
total/momentum rate, cut 1-cos=1e-04: 4.952
total/momentum rate, cut 1-cos=1e-06: 7.254
piezo mobility at 20 K = 1.602e+06 cm2/Vs
piezo mobility at 40 K = 1.133e+06 cm2/Vs
piezo mobility at 80 K = 8.012e+05 cm2/Vs
exponent piezo = -0.5000
exponent deformation potential = -1.5000
NEGLECTED EFFECTS AT 40 K UNLESS STATED
screening length = 496 nm
mobility rise by screening = 0.145 %
mobility rise by anisotropic coupling = 0.17 %
deformation-potential mobility = 3.086e+06 cm2/Vs
ionized-impurity mobility = 5.997e+06 cm2/Vs
combined (no optical) 20 K = 7.778e+05 cm2/Vs, exponent -0.038
combined (no optical) 40 K = 6.356e+05 cm2/Vs, exponent -0.521
combined (no optical) 80 K = 3.922e+05 cm2/Vs, exponent -0.848
optical absorption/piezo rate at E=kT, 20 K = 2.67e-07
optical absorption/piezo rate at E=kT, 40 K = 6.44e-03
optical absorption/piezo rate at E=kT, 80 K = 8.36e-01
rms phonon energy/kT = 0.153
momentum-loss drop, true phonon energies = 0.243 %
same at 1 K = 9.16 %
density / band effective density = 4.72e-04
mass rise at E=3kT, nonparabolic = 1.38 %
field where drift = transverse sound speed = 0.268 V/cm
ALL CHECKS PASSED
```
